Lateral spread of a limited source under a mask edge: the p-body of a double-diffused MOSFET

Aim

I want to know how far a p-body, introduced through an opening beside the gate and then driven in, reaches sideways under the gate, compared with how deep it goes. I first treat an opening so wide that one gate edge matters, then an opening of finite width.

Premises and conventions

The silicon fills x > 0, with x the depth below the surface. The gate edge is a straight line at y = 0. The gate covers y > 0 and the opening is y < 0. Nothing varies along the edge, so the problem is two-dimensional.

(a) The acceptors diffuse by Fick's law with a diffusivity D that is the same at every place, time and concentration. No other force moves them.
(b) At t = 0 a dose Q (atoms per unit area) lies in an infinitely thin sheet at the surface of the opening. The gate has stopped all dopant, so the silicon beneath it starts with no acceptors.
(c) For t > 0 no acceptors cross the surface x = 0, either in the opening or under the gate.
(d) The n-type background has a uniform donor concentration CB. A uniform concentration has no gradient, so it stays as it is.
(e) The n+ source has not yet been introduced.

By "junction" I mean the metallurgical junction, the curve on which the acceptor concentration C equals CB. I use the abbreviations

s = 2√(Dt),  erfc(v) = (2/√π) ∫ from v to ∞ of exp(−p²) dp,  erf(v) = 1 − erfc(v),

and write erfcinv for the inverse function of erfc.

Step 1. Splitting the problem in two

Premises (a) to (c) give

∂C/∂t = D (∂²C/∂x² + ∂²C/∂y²),  ∂C/∂x = 0 at x = 0.

The initial state is Q times a unit sheet at x = 0 times a step in y, equal to 1 for y < 0 and 0 for y > 0. The boundary condition involves x alone. I therefore try

C(x, y, t) = Q X(x, t) Y(y, t),

and ask each factor to obey its own one-dimensional equation, ∂X/∂t = D ∂²X/∂x² and ∂Y/∂t = D ∂²Y/∂y². The product rule then gives

∂(XY)/∂t = Y D ∂²X/∂x² + X D ∂²Y/∂y² = D (∂²/∂x² + ∂²/∂y²)(XY),

so the product solves the full equation. X must start as the unit sheet and have zero slope at x = 0. Y must start as the step.

This is the solution I need, and there is no second one. Because of the zero slope at the surface, a solution can be continued evenly to x < 0, where it becomes a nonnegative solution on the whole plane. By Widder's theorem such a solution of the diffusion equation is fixed by its initial distribution.

Step 2. The depth factor

The sheet has no thickness, so the initial state of X contains no length. I try a profile of fixed shape, X = f(q)/s with q = x/s. From s² = 4Dt I get ds/dt = 2D/s. Then

∂X/∂t = −(ds/dt)(f + q f′)/s² = −(2D/s³)(q f)′,
D ∂²X/∂x² = (D/s³) f″.

Equating the two gives f″ + 2(q f)′ = 0, and one integration gives f′ + 2q f = constant. At q = 0 the slope f′ vanishes, so the constant is zero and f = A exp(−q²).

The sheet holds one unit of dopant in x > 0, hence ∫ from 0 to ∞ of f dq = A√π/2 = 1, and A = 2/√π. Thus

X = (2/(√π s)) exp(−x²/s²) = exp(−x²/(4Dt))/√(πDt).

The share lying deeper than a fixed x₀ > 0 is erfc(x₀/s). It tends to zero as t → 0, so X does start as a sheet at the surface.

Step 3. The lateral factor

The step contains no length either, and it has height 1 at all scales. I try Y = g(v) with v = y/s. Then

∂Y/∂t = −(2D/s²) v g′,  D ∂²Y/∂y² = (D/s²) g″,

so g″ = −2v g′ and g′ = −B exp(−v²). Far inside the opening g must tend to 1, and far under the gate to 0. The total drop is B√π = 1, so B = 1/√π and

Y = (1/√π) ∫ from v to ∞ of exp(−p²) dp = ½ erfc(y/s).

As t → 0, v tends to −∞ for y < 0 and to +∞ for y > 0, which restores the step.

Step 4. The concentration

Multiplying the factors, I find

C(x, y, t) = Cs exp(−x²/(4Dt)) · ½ erfc(y/(2√(Dt))),  Cs = Q/√(πDt).

Cs is the surface concentration far inside the opening. It falls with time because the dose is limited. Directly at the gate edge, y = 0, the surface concentration is Cs/2.

A dose balance checks the lateral factor. Integrated over depth, the dose at position y is QY. The amount under the gate, per unit length of edge, is

Q ∫ from 0 to ∞ of ½ erfc(y/s) dy = Q s/(2√π) = Q √(Dt/π).

Since erfc(−v) = 2 − erfc(v), the deficit 1 − Y at −y equals Y at +y. The opening has therefore lost exactly what the gate region has gained.

Step 5. The junction, downward and sideways

Let r = Cs/CB. On the junction C = CB, so

exp(−x²/s²) · ½ erfc(y/s) = 1/r.

Far inside the opening the lateral factor is 1. For r > 1 the junction depth there is

xj = s √(ln r).

Along the junction curve erfc(y/s) = (2/r) exp(x²/s²). Going deeper raises the right-hand side, which lowers y. The farthest lateral reach is therefore at the surface, x = 0, where

yj = s erfcinv(2/r).

The common length s drops out of the quotient:

yj/xj = erfcinv(2CB/Cs) / √(ln(Cs/CB)).

For r > 2 the junction lies under the gate. At r = 2 it meets the surface at the gate edge, and for 1 < r < 2 it meets the surface inside the opening, with yj negative. For r > 2 the depth of the junction directly below the gate edge follows from y = 0:

xe = s √(ln(r/2)).

Three values of the quotient:

Cs/CB = 10:  yj/xj = 0.597
Cs/CB = 100:  yj/xj = 0.767
Cs/CB = 1000:  yj/xj = 0.831

Step 6. Why the quotient stays below 1 and rises with r

I write u = yj/s and take u > 0, that is r > 2. Substituting p = u + z in the definition of erfc gives

erfc(u) = (2/√π) exp(−u²) K(u),  K(u) = ∫ from 0 to ∞ of exp(−z² − 2uz) dz.

K falls as u grows, starting from K(0) = √π/2. The surface condition ½ erfc(u) = 1/r becomes

ln r = u² + M(u),  M(u) = ln(√π/K(u)).

Since xj² = s² ln r and yj² = s² u²,

(xj/yj)² = 1 + M(u)/u².

Here M(u) > M(0) = ln 2 > 0, so yj < xj for every r > 2.

For the trend I need the slope of M/u², which is (uM′ − 2M)/u³. The Cauchy–Schwarz inequality gives K K″ ≥ K′², so ln K is convex and M is concave. A concave curve lies below its tangents. The tangent at u, read at zero, gives ln 2 = M(0) ≤ M − uM′. Hence uM′ − 2M ≤ −M − ln 2 < 0. So M/u² falls with u, and yj/xj rises with r.

The limit follows from a lower bound on K. With exp(−z²) ≥ 1 − z² I get K ≥ 1/(2u) − 1/(4u³), which is at least 1/(4u) for u ≥ 1. Then 0 < M ≤ ln(4√π u), and M/u² → 0 as u → ∞. The quotient yj/xj tends to 1 as Cs/CB grows without bound.

Step 7. A longer drive-in at fixed dose

Longer diffusion raises s but lowers Cs, so I check which effect wins for the lateral reach. With Q and CB fixed, put ℓ = Q/CB. Because Cs = 2Q/(√π s), the condition ½ erfc(u) = CB/Cs reads s = ℓ erfc(u)/√π, and

yj = s u = (ℓ/√π) u erfc(u).

As time passes s rises, so erfc(u) rises and u falls. Differentiating, and inserting K from Step 6,

dyj/du = (2ℓ/π) exp(−u²) [K(u) − u].

The bracket decreases steadily from a positive value at u = 0 to negative values at large u, so it has one zero u*. Numerically u* = 0.532, which corresponds to Cs/CB = 2/erfc(u*) = 4.42. While Cs/CB is above this value, u exceeds u*, the derivative is negative, and a falling u means a growing yj. Below it, further diffusion pulls the lateral junction back.

Step 8. An opening of finite width

Now let the opening run from y = −W to y = 0, with a second gate edge at y = −W. The initial step is replaced by the difference of two steps, one ending at y = 0 and one ending at y = −W. The equation is linear, so the lateral factor is the same difference:

Y = ½ erfc(y/s) − ½ erfc((y + W)/s).

The depth factor is unchanged. The slope of Y is [exp(−(y + W)²/s²) − exp(−y²/s²)]/(s√π). It is positive for y < −W/2 and negative for y > −W/2, so the body is most concentrated, and deepest, at the centre. There

Y = ½ erfc(−W/(2s)) − ½ erfc(W/(2s)) = erf(W/(2s)) = erf(W/(4√(Dt))).

The finite opening thus multiplies the centre concentration by erf(W/(4√(Dt))), at every depth. The fraction lost is erfc(W/(4√(Dt))). If r erf(W/(2s)) > 1, the junction depth at the centre is

xc = s √(ln[r erf(W/(2s))]).

At the position yj found for the wide opening, the second edge removes the fraction

erfc(u + w)/erfc(u) = exp(−w² − 2uw) K(u + w)/K(u) < exp(−w(w + 2u)),  w = W/s,

of the local concentration, where the inequality holds because K decreases.

Numerical illustration: a p-body under the gate

I take a model device. All its parameters are assumed: an acceptor dose Q = 5 × 10¹³ cm⁻², a diffusivity D = 10⁻¹³ cm²/s, a drive-in time t = 18000 s, a background CB = 5 × 10¹⁵ cm⁻³ and an opening W = 2000 nm between two gate edges.

The diffusion length is s = 2√(Dt) = 849 nm. The reference surface concentration is Cs = Q/√(πDt) = 6.65 × 10¹⁷ cm⁻³, so r = Cs/CB = 133.

For a wide opening, the depth is

xj = s √(ln r) = 1876 nm.

The surface condition erfc(u) = 2/r has the root u = 1.719, and the reach under the gate is

yj = s u = 1459 nm.

The quotient is yj/xj = 0.777. Setting the lateral reach equal to the depth would overstate it by 418 nm. Directly below the gate edge the junction lies at xe = 1738 nm.

The finite opening multiplies the centre concentration by erf(W/(4√(Dt))) = 0.904. The centre depth becomes xc = 1857 nm, which is 19.4 nm less than xj. At yj the second edge removes a fraction 5.4 × 10⁻⁷ of the local concentration, and solving the surface condition again with both edges moves the lateral junction by less than 1 nm. The opening therefore affects the depth of this body at its centre more than its reach under the gate.

Since r is above the turning value 4.42 of Step 7, a slightly longer drive-in at the same dose would still extend the wide-opening reach. For this model the p-body ends 1459 nm under the gate.